Growth rate from reflectance fringes: response to changed conditions

A homogeneous, isotropic film grows with flat, parallel faces at a constant rate G. Light of vacuum wavelength L arrives from vacuum at the angle a to the surface normal, in one linear polarization, s or p. The film has the real refractive index n. Everything below the film stays fixed during growth and returns light into it with the amplitude ρ, where 0 < |ρ| < 1. How does the fringe period T of the reflectance respond when the angle, the film index, the aluminium flux or the underlying structure is changed?

The result to be used

Let r ≠ 0 be the reflection amplitude of the vacuum–film face, seen from vacuum. Fields vary as exp(−iωt). By Snell's law the angle θ inside the film obeys sin a = n sin θ, so the wavevector component along the normal is 2πq/L, with

q = n cos θ = √(n² − sin²a).

One round trip through a film of thickness d multiplies the wave by z = exp(4πiqd/L). From inside, the top face reflects with −r, and the two transmission amplitudes have the product 1 − r². The sum over all round trips is therefore

r_total = r + (1 − r²)ρz [1 − rρz + (rρz)² − …] = (r + ρz)/(1 + rρz).

Write p = |ρ| and let φ be the phase of ρz. The reflectance is

|r_total|² = 1 − (1 − r²)(1 − p²)/(1 + r²p² + 2rp cos φ).

It depends on thickness through cos φ, and it repeats when φ advances by 2π. The thickness added per fringe is L/(2q). Since this thickness grows in the time T,

G = L/(2Tq) = L/[2T √(n² − sin²a)].

Weak absorption replaces n by n + iκ. To first order in κ, q becomes q + inκ/q. The correction is imaginary: it damps z but leaves the rate of its phase unchanged. With T defined as the time in which this phase advances by 2π, the formula holds to first order in κ. The calculations below take κ = 0.

The starting state

A model AlGaAs mirror layer grows on GaAs and is observed at 980 nm and a = 60°. Gallium and aluminium contribute 0.15 nm/s and 0.15 nm/s to the growth rate. The model assumes that both incorporate completely and that each group-III atom adds the same volume. The aluminium fraction x is then the aluminium share of the rate, here 0.50. The index is assumed to follow n = n_A − bx, with assumed values n_A = 3.5 and b = 0.6; the GaAs substrate has the index n_A. This gives n = 3.20, q = 3.08 and

T = L/(2Gq) = 530 s.

Each change below starts from this state. The numerical results belong to the model layer.

Change 1: the beam is moved to normal incidence

Reasoning. Setting a = 0 raises q from √(n² − sin²a) to n. Less added thickness is needed per fringe, so T becomes shorter although G is unchanged. Because sin²a ≤ 1, the fractional decrease cannot exceed 1 − √(1 − 1/n²), which is 5.0 % here.

Calculation. The ratio of new to old period is q/n = 0.9627. The period falls by 3.7 %, to 510 s.

Change 2: the film index rises at fixed growth rate

Suppose that a change of substrate temperature raises the film index by an assumed 0.05 while G stays fixed. The growth controller continues to use the old index.

Reasoning. At fixed angle, d(ln q)/dn = n/q² > 0. A larger index shortens the fringe period. The controller attributes the shorter period to faster growth, so its reported rate is too high. If it closes the shutters when reported rate times time reaches the target thickness, the layer is too thin.

Calculation. With q′ for the new value of q, the new period is T q/q′ = 521 s, a decrease of 1.7 %. The reported rate is

G_reported = L/(2qT′) = G q′/q,

which is too high by 1.7 %. For a target of 80 nm, the grown thickness is the target times q/q′, or 78.7 nm.

Change 3: the aluminium flux is increased at fixed gallium flux

Reasoning. Two effects compete. More aluminium raises G and shortens T. It also raises x, lowers n and so increases the thickness per fringe, which lengthens T.

For a small fractional flux increase ε, the growth rate rises by the fraction xε and the composition by x(1 − x)ε. The index changes by −bx(1 − x)ε. Since ln T = constant − ln G − ln q,

δT/T = −xε + [n b x(1 − x)/q²]ε = −xε [1 − nb(1 − x)/q²].

The period shortens if nb(1 − x) < q². Here nb(1 − x)/q² = 0.10, so the faster growth outweighs the lower index.

Calculation. For ε = 10 %, the first-order formula gives a decrease of 4.49 %. Inserting the changed values into the full formula gives G = 0.3150 nm/s, x = 0.5238, n = 3.186 and T = 507 s. The full decrease is 4.30 %.

A controller that keeps the old index reports a rate increase of 4.49 %, whereas the true increase is 5.00 %. It underestimates the increase because q has fallen.

Change 4: the same layer is grown on a partly completed mirror

Reasoning. The layers below enter through ρ. They are fixed while the new layer grows, so they add a constant to φ and leave its rate of change alone. The period therefore has zero response. The reflectance swing, maximum minus minimum, does respond. Evaluating the reflectance at cos φ = ±1 gives

S = 4|r|p(1 − r²)(1 − p²)/(1 − r²p²)².

At small p, S grows in proportion to p. At p = 1 it vanishes, because a lossless film above a perfect reflector returns all the light at every thickness. The sign of the change in S thus depends on the two values of p.

Calculation. Take s polarization, for which

r = (cos a − q)/(cos a + q).

For the bare substrate, ρ = (q − q_s)/(q + q_s), with q_s = √(n_A² − sin²a). This gives |r| = 0.721 and p = 0.0480, hence S = 0.0665. Let the partly completed mirror have an assumed p of 0.3. Then S = 0.416, larger by the factor 6.3. The period remains 530 s.

What the four responses show

The fringe period fixes the product Gq = L/(2T). A measured period gives the growth rate once q is known. In Changes 1 and 2 the whole response comes from q; in Change 3 it comes from G and q together; in Change 4 neither changes, and the period stays the same while the swing grows.